# Diffusive relaxation of wire bow

A saw wire that presses on an ingot is deflected, so the middle of the cut lags behind its ends. This lag is the **bow**. We show that the cut front obeys a diffusion equation, find the time in which a disturbance of the bow decays, and apply the result to a restart after a wire stop.

## Geometry and premises

We work in the frame of the ingot. The coordinate $x$ runs across the cut, $0\le x\le L$, and $y(x,t)$ is the depth of the cut front, counted positive in the feed direction. The feed position is $Y(t)$ and the feed speed is $v=dY/dt\ge 0$. The bow is

$$h(x,t)=Y(t)-y(x,t),$$

positive where the front lags. The derivation holds under five premises.

1. **String.** The wire is a massless, perfectly flexible string. Drag along the wire is left out of the force balance, and the tension $T$ is constant in space and time.
2. **Contact.** The ingot is rigid and the wire lies on the front over the whole cut. They press on each other along the normal with a load per unit length $q(x,t)\ge 0$.
3. **Cutting law.** The front advances along its normal at the speed $KVq$. Here $V(t)\ge 0$ is the magnitude of the wire's sliding speed and $K$ is a constant cutting coefficient, with the unit m/N.
4. **Small slope.** The square of the slope $\partial_x y$ is dropped against 1.
5. **Held ends.** The cut length $L$ is constant, and both ends of the front are held at the feed position: $y(0,t)=y(L,t)=Y(t)$. The feed is at rest whenever the wire is.

## Step 1: the string balance gives the load

Let $\varphi$ be the angle of the wire to the $x$ axis, so that $\tan\varphi=\partial_x y$. The tension has the component $T\sin\varphi$ along $y$. Its net pull on the element between $x$ and $x+dx$ is therefore $T\,\partial_x(\sin\varphi)\,dx$.

The element has the length $dx/\cos\varphi$, and the ingot pushes on it with the component $-q\cos\varphi$ per unit length, which makes $-q\,dx$ in all. The forces on a massless element sum to zero, so

$$q=T\,\partial_x\sin\varphi=\frac{T\,\partial_x^2y}{\left[1+(\partial_xy)^2\right]^{3/2}}.$$

With premise 4 this becomes

$$q=T\,\partial_x^2y=-T\,\partial_x^2h. \tag{1}$$

A positive load thus goes with a concave bow profile $h$.

## Step 2: the cutting law gives a diffusion equation

A front that moves at the rate $\partial_t y$ at fixed $x$ has the normal speed $\cos\varphi\,\partial_t y$. Setting this equal to $KVq$ and inserting the load from the string balance gives

$$\partial_t y=\frac{KVT\,\partial_x^2y}{1+(\partial_xy)^2}.$$

With premise 4,

$$\partial_t y=D\,\partial_x^2y,\qquad D=KVT. \tag{2}$$

This is a diffusion equation, and $D$ has the unit (m/N)(m/s)(N) = m²/s. Substituting $y=Y-h$ and using premise 5, we obtain the problem for the bow:

$$\partial_t h=D\,\partial_x^2h+v,\qquad h(0,t)=h(L,t)=0. \tag{3}$$

The feed acts as a uniform source of bow.

We must check that (3) respects $q\ge0$. Differentiating (3) twice in $x$ and using (1) gives $\partial_t q=D\,\partial_x^2q$. At the ends the front moves with the feed, so while the wire runs the cutting law fixes $q=v/(KV)\ge0$ there. By the maximum principle for bounded solutions of the diffusion equation, a load that starts non-negative stays non-negative, as premise 2 requires.

## Step 3: the steady bow

For constant $V>0$ and constant $v$, a time-independent bow satisfies $D\,\partial_x^2h=-v$. Integrating twice with zero end values gives the parabola

$$h_{\rm s}(x)=\frac{v\,x(L-x)}{2D},\qquad h_0=h_{\rm s}(L/2)=\frac{vL^2}{8KVT}. \tag{4}$$

By (1) the steady load is uniform, $q_{\rm s}=v/(KV)$. The total load $F=\int_0^Lq\,dx$ then has the value

$$F_{\rm s}=\frac{vL}{KV}=\frac{8Th_0}{L}.$$

## Step 4: modes and the relaxation time

Keep $V$ and $v$ constant and let $u=h-h_{\rm s}$ be the departure from the steady bow. Subtracting the steady equation from (3) removes the source:

$$\partial_t u=D\,\partial_x^2u,\qquad u(0,t)=u(L,t)=0.$$

A product solution $u=X(x)\,e^{-D\lambda t}$ requires $X''=-\lambda X$ with $X(0)=X(L)=0$. Multiplying by $X$ and integrating by parts gives $\lambda\int_0^L X^2dx=\int_0^L X'^2dx$, so $\lambda>0$. The condition at $x=0$ selects $X=\sin(\sqrt\lambda\,x)$, and the condition at $x=L$ demands $\sqrt\lambda=n\pi/L$ with $n=1,2,\dots$

These sines are orthogonal and complete on the interval. Any square-integrable initial departure therefore evolves as

$$u(x,t)=\sum_{n=1}^\infty a_n\sin\frac{n\pi x}{L}\,e^{-n^2t/\tau},\qquad a_n=\frac2L\int_0^Lu(x,0)\sin\frac{n\pi x}{L}\,dx, \tag{5}$$

where

$$\boxed{\tau=\frac{L^2}{\pi^2D}=\frac{L^2}{\pi^2KVT}} \tag{6}$$

Mode $n$ decays in the time $\tau/n^2$, so **the slowest mode is the half sine wave, with decay time $\tau$**. Parseval's theorem turns this into a bound for every initial shape:

$$\int_0^Lu^2dx=\frac L2\sum_{n=1}^\infty a_n^2e^{-2n^2t/\tau}\le e^{-2t/\tau}\int_0^Lu(x,0)^2dx.$$

The root-mean-square departure falls at least as fast as $e^{-t/\tau}$.

The feed speed does not enter (6). Eliminating $KVT$ between (4) and (6) gives $\tau=8h_0/(\pi^2v)$, so the steady bow and the feed speed that produced it determine the relaxation time without a separate value of $K$.

## Step 5: stop and restart

Let a steady cut run at the working speeds $V_0$ and $v_0$. From here on, $h_{\rm s}$, $h_0$, $F_{\rm s}$ and $\tau$ refer to these speeds. Wire and feed now stop together. With $D=0$ and $v=0$, equation (3) gives $\partial_th=0$: the parabola and its load persist for the whole stop.

The parabola (4) depends on the speeds through the ratio $v/V$. If wire and feed restart with this ratio held at $v_0/V_0$, the bow stays unchanged. To lower the load we instead run the wire with the feed held, which we call a **dwell**.

### Dwell

Let the wire restart at $t=0$ with any speed history $V(t)$. Define the wire travel $\ell$ and a scaled travel $s$ by

$$\ell=\int_0^tV(t')\,dt',\qquad s=\frac{\ell}{\ell_1},\qquad \ell_1=V_0\tau=\frac{L^2}{\pi^2KT}.$$

Since $\partial_t=V\partial_\ell$, equation (3) with $v=0$ becomes $\partial_\ell h=KT\,\partial_x^2h$. Its coefficient is constant, so the series (5) applies to $h$ with $s$ in place of $t/\tau$. The relaxation is thus set by the distance the wire has slid. For a linear ramp to $V_0$ that lasts a time $t_{\rm a}$, the travel at $t\ge t_{\rm a}$ is $V_0(t-t_{\rm a}/2)$, and $s=(t-t_{\rm a}/2)/\tau$.

The initial profile is $h_{\rm s}$, with $h_{\rm s}''=-8h_0/L^2$. Two integrations by parts, in which the boundary terms vanish, give its coefficients:

$$a_n=\frac2L\left(\frac{L}{n\pi}\right)^2\frac{8h_0}{L^2}\int_0^L\sin\frac{n\pi x}{L}\,dx=\frac{16h_0\left[1-(-1)^n\right]}{\pi^3n^3}.$$

The even modes are absent, and the bow during the dwell is

$$\Phi(x,s)=\frac{32h_0}{\pi^3}\sum_{n\ \rm odd}\frac{e^{-n^2s}}{n^3}\sin\frac{n\pi x}{L}. \tag{7}$$

Setting $x=L/2$ gives the centre bow $h_0G(s)$. Inserting (7) in (1) and integrating over the cut gives the total load $F_{\rm s}H(s)$. The two functions are

$$G(s)=\frac{32}{\pi^3}\sum_{n\ \rm odd}\frac{(-1)^{(n-1)/2}}{n^3}\,e^{-n^2s},\qquad H(s)=\frac{8}{\pi^2}\sum_{n\ \rm odd}\frac{e^{-n^2s}}{n^2}, \tag{8}$$

with $G(0)=H(0)=1$.

The series for $G$ alternates with decreasing terms. Keeping its first term therefore makes an error smaller than the second term, which is $e^{-8s}/27$ times the first. In this one-mode form, the centre bow falls to a fraction $\varepsilon$ of $h_0$ at

$$s_{\rm d}=\ln\frac{32}{\pi^3\varepsilon},\qquad t_{\rm d}=\frac{t_{\rm a}}{2}+\tau s_{\rm d}, \tag{9}$$

provided that $t_{\rm d}\ge t_{\rm a}$.

### Resuming the feed

At $t_{\rm d}$ the feed returns to $v_0$. The departure from the steady bow is then $\Phi(x,s_{\rm d})-\Phi(x,0)$, and by linearity each term evolves according to (5). With $s'=(t-t_{\rm d})/\tau$,

$$\frac{h(L/2,t)}{h_0}=1-G(s')+G(s_{\rm d}+s'),\qquad \frac{F}{F_{\rm s}}=1-H(s')+H(s_{\rm d}+s'). \tag{10}$$

In the one-mode form, the centre bow falls short of $h_0$ by the fraction $(32/\pi^3)(1-e^{-s_{\rm d}})\,e^{-s'}$. Setting this equal to $\varepsilon$ and using (9) gives the time needed to rebuild the bow to $(1-\varepsilon)h_0$:

$$t_{\rm b}=\tau\ln\left(\frac{32}{\pi^3\varepsilon}-1\right). \tag{11}$$

Throughout the restart the profile is concave and symmetric, so its slope is largest at the ends, where by (1) its magnitude is $F/(2T)$. Because $H$ decreases with its argument, $F\le F_{\rm s}$ in both stages. The slope therefore does not exceed $F_{\rm s}/(2T)=4h_0/L$.

## Numerical illustration: restart in a 200 mm ingot

The wire stops when the feed position is at the axis of a silicon ingot of diameter 200 mm. We model the cut by a fixed length $L$ equal to this diameter, with a steady bow before the stop. The conditions are $T$ = 25 N, $V_0$ = 10 m/s and $v_0$ = 0.008 mm/s. The cutting coefficient is an assumed model parameter, $K$ = 40 nm/N, so the results below belong to the model.

Equation (2) gives $D$ = 10 mm²/s. The bow frozen in by the stop is $h_0$ = 4 mm, with $q_{\rm s}$ = 20 N/m and $F_{\rm s}$ = 4 N. The slope is at most 0.080, so the squared slope dropped under premise 4 is at most 0.0064. Equation (6) gives

**$\tau$ = 405 s,**

which corresponds to a wire travel of $\ell_1$ = 4.05 km. The next mode present, $n=3$, decays in 45.0 s.

We ramp the wire up over $t_{\rm a}$ = 60 s and hold the feed until the centre bow has fallen to the fraction $\varepsilon$ = 0.1 of $h_0$. Equation (9) gives $s_{\rm d}$ = 2.33, where the bound $e^{-8s}/27$ on the one-mode error is 2.9 × 10⁻¹⁰. Equations (8) and (10) give the course of the restart:

| Stage | Time $t$ (s) | Centre bow (mm) | Total load (N) |
|---|---|---|---|
| Wire restarts | 0 | 4 | 4 |
| Dwell, $s=1$ | 435 | 1.52 | 1.19 |
| Dwell, $s=2$ | 841 | 0.559 | 0.439 |
| Feed resumes, $s=s_{\rm d}$ | 976 | 0.400 | 0.314 |
| Feeding, $s'=1$ | 1381 | 2.63 | 2.92 |
| Bow rebuilt, $t=t_{\rm d}+t_{\rm b}$ | 1881 | 3.60 | 3.69 |

During the dwell the ends do not move, so the cut length is constant in a round ingot too. While the bow is rebuilt, the feed advances by $\Delta=v_0t_{\rm b}$ = 7.24 mm. The chord of the ingot at that position, $\sqrt{L^2-4\Delta^2}$, is 0.26 % shorter than the fixed length of premise 5.

The model restart thus takes a dwell of 976 s, with 9.46 km of wire travel, to bring the centre bow down to 0.400 mm. A further 905 s of feeding returns it to 90 % of its steady value.